# Averaged Green function and localization length in a weakly disordered chain: a program that tests the result

```python
"""
Disorder-averaged Green function versus localization length in one dimension.

Chain: (H psi)_n = eps_n psi_n - t (psi_{n+1} + psi_{n-1}), t = 1, E = -2 cos k.
Independent eps_n with variance s^2; sigma2 = s^2 / (4 sin^2 k).
Result under test, for weak disorder away from band centre and edges:
  kappa = decay rate of |<G>|            = sigma2
  gamma = Lyapunov exponent (typical)    = sigma2 / 2,   so kappa = 2 gamma.
T is G divided by the clean G0, for a disordered segment between clean leads.
r is the reflection amplitude of a segment, seen from the next site.
Energies are in units of t, lengths in sites.
"""
import numpy as np

rng = np.random.default_rng(2718)


def wave_number(energy):
    return np.arccos(-energy / 2)


def reduced_variance(energy, width):
    return width**2 / 12 / (4 * np.sin(wave_number(energy))**2)


def uniform_disorder(width):
    return lambda count: width * (rng.random(count) - 0.5)


def cauchy_disorder(half_width):
    return lambda count: half_width * rng.standard_cauchy(count)


def clean_green(energy, distance):
    k = wave_number(energy)
    return np.exp(1j * k * distance) / (2j * np.sin(k))


def decay_at_complex_energy(z):
    """Decay rate per site of the clean Green function at complex energy z."""
    return np.max(np.log(np.abs(np.roots([1, z, 1]))))


def lyapunov_by_growth(energy, sampler, chains=4000, steps=5000, burn=600):
    """Growth rate of solutions of the Schroedinger equation on the chain."""
    angle = 2 * np.pi * rng.random(chains)
    old, new = np.cos(angle), np.sin(angle)
    total = 0.0
    for step in range(1, burn + steps + 1):
        old, new = new, (sampler(chains) - energy) * new - old
        if step % 20 == 0:
            norm = np.hypot(old, new)
            old, new = old / norm, new / norm
            if step > burn:
                total += np.mean(np.log(norm))
    return total / steps


def sampled_green(energy, sampler, distances, outside=0, samples=200000):
    """Samples of G(0, d); 'outside' disordered sites lie beyond each end."""
    surface = -np.exp(1j * wave_number(energy))

    def grow():
        g = np.full(samples, surface)
        for _ in range(outside):
            g = 1 / (energy - sampler(samples) - g)
        return g

    left, right = grow(), grow()
    g = 1 / (energy - sampler(samples) - left)
    path = g.copy()
    result = {}
    for n in range(1, max(distances) + 1):
        eps = sampler(samples)
        if n in distances:
            result[n] = -path / (energy - eps - g - right)
        g = 1 / (energy - eps - g)
        path = -path * g
    return result


def moment_matrices(energy, width, modes=48, points=512):
    """Exact one-site maps of <T r^m> and <r^m>, and the series of <ln(1+x)>."""
    k = wave_number(energy)
    r = np.exp(2j * np.pi * np.arange(points) / points)
    nodes, weights = np.polynomial.legendre.leggauss(16)
    weighted = np.zeros((modes, modes), complex)
    plain = np.zeros((modes, modes), complex)
    log_series = np.zeros(modes, complex)
    orders = np.arange(modes)[:, None]
    for node, weight in zip(nodes, weights / 2):
        alpha = width / 2 * node / (2 * np.sin(k))
        factor = 1 + 1j * alpha * (1 + r)
        r_next = np.exp(2j * k) * (r - 1j * alpha * (1 + r)) / factor
        powers = r_next[None, :]**orders
        weighted += weight * np.fft.fft(powers / factor)[:, :modes] / points
        plain += weight * np.fft.fft(powers)[:, :modes] / points
        log_series += weight * np.fft.fft(np.log(factor))[:modes] / points
    return weighted, plain, log_series


def rates_from_moments(energy, width, modes=48):
    """kappa and gamma at finite disorder, without sampling noise."""
    weighted, plain, log_series = moment_matrices(energy, width, modes)
    length = int(4 / reduced_variance(energy, width))
    start = np.linalg.matrix_power(weighted, length)[:, 0]
    end = np.linalg.matrix_power(weighted, 200) @ start
    kappa = np.log(abs(start[0] / end[0])) / 200
    rest = np.linalg.solve(np.eye(modes - 1) - plain[1:, 1:], plain[1:, 0])
    gamma = (log_series[0] + log_series[1:] @ rest).real
    return kappa, gamma


# Inputs of the worked example
E, W, L = -0.7, 0.6, 240
k = wave_number(E)
sigma2 = reduced_variance(E, W)
velocity = 2 * np.sin(k)

# Product formula for G against inversion of the full matrix, strong disorder
count = 12
eps = 3.0 * (rng.random(count) - 0.5)
matrix = np.diag(E - np.r_[0, eps, 0]).astype(complex)
matrix += np.eye(count + 2, k=1) + np.eye(count + 2, k=-1)
matrix[0, 0] += np.exp(1j * k)
matrix[-1, -1] += np.exp(1j * k)
green_inverted = np.linalg.inv(matrix)[0, -1]
T, r = 1.0, 0.0
for a in eps / velocity:
    x = 1j * a * (1 + r)
    T = T / (1 + x)
    r = np.exp(2j * k) * (r - x) / (1 + x)
product_error = abs(clean_green(E, count + 1) * T / green_inverted - 1)
assert product_error < 1e-10

# Typical decay: growth of wave functions
gamma_growth = lyapunov_by_growth(E, uniform_disorder(W))
assert abs(gamma_growth / (sigma2 / 2) - 1) < 0.02

# Averaged Green function: direct sampling, clean leads
T_samples = sampled_green(E, uniform_disorder(W), [L - 1])[L - 1]
T_samples = T_samples / clean_green(E, L - 1)
T_mean = np.mean(T_samples)
T_error = np.std(T_samples) / np.sqrt(T_samples.size)
kappa_sampled = -np.log(abs(T_mean)) / L
typical = np.exp(np.mean(np.log(np.abs(T_samples))))
mean_modulus = np.mean(np.abs(T_samples))
assert abs(kappa_sampled / sigma2 - 1) < 0.03
assert abs(kappa_sampled / gamma_growth - 2) < 0.08
assert abs(-np.log(typical) / L / gamma_growth - 1) < 0.03
assert mean_modulus > typical > abs(T_mean)

# Same decay when the chain is disordered outside the segment too
near, far, outside = 20, 180, 100
both = sampled_green(E, uniform_disorder(W), [near, far], outside)
kappa_outside = np.log(abs(np.mean(both[near]) / np.mean(both[far])))
kappa_outside /= far - near
assert abs(kappa_outside / sigma2 - 1) < 0.06

# Self-energy road
self_energy = W**2 / 12 * clean_green(E, 0)
kappa_born = decay_at_complex_energy(E - self_energy)
mean_free_path = velocity / (2 * abs(self_energy.imag))
assert abs(kappa_born / kappa_sampled - 1) < 0.03
assert abs(2 * mean_free_path * kappa_sampled - 1) < 0.03

# Moment recursion against sampling, then the weak-disorder limit
T_exact = np.linalg.matrix_power(moment_matrices(E, W)[0], L)[0, 0]
assert abs(T_exact - T_mean) < 5 * T_error
kappa_m, gamma_m = rates_from_moments(E, W)
assert np.allclose(rates_from_moments(E, W, 32), (kappa_m, gamma_m), rtol=1e-6)
assert abs(gamma_m / gamma_growth - 1) < 0.02
widths = [0.6, 0.3, 0.15]
ratios = []
for width in widths:
    kap, gam = rates_from_moments(E, width)
    ratios.append(kap / gam)
deviations = np.abs(np.array(ratios) - 2)
assert deviations[2] < 2e-3
assert 3.5 < deviations[1] / deviations[2] < 4.5

# Band centre: sampled checks of the recursion, and rates for weak disorder
gamma_centre_growth = lyapunov_by_growth(0.0, uniform_disorder(W))
centre = sampled_green(0.0, uniform_disorder(W), [L - 1])[L - 1]
centre = centre / clean_green(0.0, L - 1)
centre_exact = np.linalg.matrix_power(moment_matrices(0.0, W)[0], L)[0, 0]
centre_error = np.std(centre) / np.sqrt(centre.size)
assert abs(np.mean(centre) - centre_exact) < 5 * centre_error
assert abs(gamma_centre_growth / rates_from_moments(0.0, W)[1] - 1) < 0.02
kappa_c, gamma_c = rates_from_moments(0.0, 0.15)
sigma2_c = reduced_variance(0.0, 0.15)
assert kappa_c / sigma2_c < 0.97 and gamma_c / (sigma2_c / 2) < 0.94
assert kappa_c / gamma_c > 2.03

# Cauchy disorder: both rates equal the clean decay at energy E + i delta
delta, L_cauchy = 0.016, 120
cauchy_formula = decay_at_complex_energy(E + 1j * delta)
cauchy_gamma = lyapunov_by_growth(E, cauchy_disorder(delta))
c = sampled_green(E, cauchy_disorder(delta), [L_cauchy - 1])[L_cauchy - 1]
cauchy_kappa = -np.log(abs(np.mean(c) / clean_green(E, L_cauchy - 1))) / L_cauchy
assert abs(cauchy_gamma / cauchy_formula - 1) < 0.04
assert abs(cauchy_kappa / cauchy_formula - 1) < 0.04

print(f"energy E = {E} t, uniform disorder full width W = {W} t")
print(f"wave number k = {k:.4f} rad per site")
print(f"velocity 2 sin k = {velocity:.4f} t sites (hbar = 1)")
print(f"site-energy variance s^2 = {W**2 / 12:.4f} t^2")
print(f"sigma2 = predicted kappa = {sigma2:.6f} per site")
print(f"sigma2/2 = predicted gamma = {sigma2 / 2:.6f} per site")
print(f"predicted localization length 1/gamma = {2 / sigma2:.1f} sites")
print(f"predicted decay length of <G>, 1/kappa = {1 / sigma2:.1f} sites")
print(f"mean free path l = v tau = {mean_free_path:.1f} sites")
print(f"Im self-energy = {self_energy.imag:.5f} t")
print(f"kappa from self-energy = {kappa_born:.6f} per site")
print(f"product formula, {count} sites: relative error = {product_error:.1e}")
print(f"gamma from wave-function growth = {gamma_growth:.6f} per site")
print(f"kappa from sampled <G>, {L} sites = {kappa_sampled:.6f} per site")
print(f"sampled ratio kappa/gamma = {kappa_sampled / gamma_growth:.3f}")
print(f"number of samples of G = {T_samples.size}")
print(f"mean modulus <|T|> at {L} sites = {mean_modulus:.4f}")
print(f"typical modulus exp<ln|T|> at {L} sites = {typical:.4f}")
print(f"modulus of mean |<T>| at {L} sites = {abs(T_mean):.4f}")
print(f"standard error of <T> = {T_error:.4f}")
print(f"|<T>| from moment recursion = {abs(T_exact):.4f}")
print(f"kappa, {outside} disordered sites outside each end"
      f" = {kappa_outside:.6f} per site")
print(f"moment recursion: kappa = {kappa_m:.6f}, gamma = {gamma_m:.6f} per site")
for width, ratio in zip(widths, ratios):
    print(f"W = {width} t: kappa/gamma = {ratio:.5f}")
for energy in [-1.4, -0.7, -0.1, -0.02, 0.0]:
    kap, gam = rates_from_moments(energy, W)
    s2 = reduced_variance(energy, W)
    print(f"E = {energy} t, W = {W} t: kappa/sigma2 = {kap / s2:.4f},"
          f" 2gamma/sigma2 = {2 * gam / s2:.4f}, kappa/gamma = {kap / gam:.4f}")
print(f"band centre, W = 0.15 t: kappa/sigma2 = {kappa_c / sigma2_c:.4f}")
print(f"band centre, W = 0.15 t: 2gamma/sigma2 = {2 * gamma_c / sigma2_c:.4f}")
print(f"band centre, W = 0.15 t: kappa/gamma = {kappa_c / gamma_c:.4f}")
print(f"Cauchy disorder, half-width = {delta} t, segment = {L_cauchy} sites")
print(f"Cauchy: common rate from formula = {cauchy_formula:.6f} per site")
print(f"Cauchy: gamma from growth = {cauchy_gamma:.6f} per site")
print(f"Cauchy: kappa from sampled <G> = {cauchy_kappa:.6f} per site")
print("tests ok")
```

It prints:

```
energy E = -0.7 t, uniform disorder full width W = 0.6 t
wave number k = 1.2132 rad per site
velocity 2 sin k = 1.8735 t sites (hbar = 1)
site-energy variance s^2 = 0.0300 t^2
sigma2 = predicted kappa = 0.008547 per site
sigma2/2 = predicted gamma = 0.004274 per site
predicted localization length 1/gamma = 234.0 sites
predicted decay length of <G>, 1/kappa = 117.0 sites
mean free path l = v tau = 58.5 sites
Im self-energy = -0.01601 t
kappa from self-energy = 0.008547 per site
product formula, 12 sites: relative error = 2.2e-15
gamma from wave-function growth = 0.004302 per site
kappa from sampled <G>, 240 sites = 0.008692 per site
sampled ratio kappa/gamma = 2.020
number of samples of G = 200000
mean modulus <|T|> at 240 sites = 0.4396
typical modulus exp<ln|T|> at 240 sites = 0.3561
modulus of mean |<T>| at 240 sites = 0.1242
standard error of <T> = 0.0011
|<T>| from moment recursion = 0.1260
kappa, 100 disordered sites outside each end = 0.008773 per site
moment recursion: kappa = 0.008633, gamma = 0.004294 per site
W = 0.6 t: kappa/gamma = 2.01025
W = 0.3 t: kappa/gamma = 2.00256
W = 0.15 t: kappa/gamma = 2.00064
E = -1.4 t, W = 0.6 t: kappa/sigma2 = 1.0164, 2gamma/sigma2 = 1.0084, kappa/gamma = 2.0157
E = -0.7 t, W = 0.6 t: kappa/sigma2 = 1.0100, 2gamma/sigma2 = 1.0049, kappa/gamma = 2.0102
E = -0.1 t, W = 0.6 t: kappa/sigma2 = 0.9899, 2gamma/sigma2 = 0.9897, kappa/gamma = 2.0003
E = -0.02 t, W = 0.6 t: kappa/sigma2 = 0.9536, 2gamma/sigma2 = 0.9317, kappa/gamma = 2.0470
E = 0.0 t, W = 0.6 t: kappa/sigma2 = 0.9487, 2gamma/sigma2 = 0.9167, kappa/gamma = 2.0697
band centre, W = 0.15 t: kappa/sigma2 = 0.9430
band centre, W = 0.15 t: 2gamma/sigma2 = 0.9141
band centre, W = 0.15 t: kappa/gamma = 2.0634
Cauchy disorder, half-width = 0.016 t, segment = 120 sites
Cauchy: common rate from formula = 0.008540 per site
Cauchy: gamma from growth = 0.008597 per site
Cauchy: kappa from sampled <G> = 0.008548 per site
tests ok
```
